# Ground states of the square lattice gas with first and second neighbour repulsions

## The model and the candidates

**Lecturer:** Take selenium on the (100) face of nickel as a model adlayer. That face of an fcc metal has a square mesh of side $a$, and the model has one adsorption site per mesh cell. Site $i$ is empty or singly occupied, $n_i=0$ or $1$. Each occupied pair at distance $a$ costs $w_1>0$, each occupied pair at distance $\sqrt2\,a$ costs $w_2>0$, and every pair is counted once:

$$\Omega=w_1\sum_{\text{first}}n_in_j+w_2\sum_{\text{second}}n_in_j-\mu\sum_i n_i .$$

The chemical potential $\mu$ is measured from the energy of an isolated adatom. We work at zero temperature, where the stable state minimises $\Omega$. The lattice is an $L\times L$ periodic square with $N=L^2$ sites and $L$ a multiple of 4, so that every pattern below fits. Coverage $\rho$ means adatoms per site.

**Student:** Which patterns are we comparing?

**Lecturer:** Label sites by integers $(x,y)$.

- **(2×2):** occupied where $x$ and $y$ are both even. Coverage is 1/4 and no pair is at distance $a$ or $\sqrt2\,a$.
- **c(2×2):** occupied where $x+y$ is even. Coverage is 1/2. Each adatom has four second neighbours, so there are two such pairs per adatom and one per site.
- **(2×1):** occupied where $y$ is even. Coverage is 1/2. Each adatom has two first neighbours in its row, so there is one such pair per adatom and half a pair per site.

The grand energies per site, $\omega=\Omega/N$, are therefore

$$\omega_{(2\times2)}=-\frac{\mu}{4},\qquad \omega_{c(2\times2)}=w_2-\frac{\mu}{2},\qquad \omega_{(2\times1)}=\frac{w_1}{2}-\frac{\mu}{2}.$$

**Student:** So at half coverage I compare $w_2$ with $w_1/2$ and go home.

**Lecturer:** That ranks two candidates. It doesn't exclude a third pattern with a larger cell.

**Student:** There are $2^N$ arrangements. You can't check them one by one.

**Lecturer:** A lower bound on $\Omega$ that a candidate reaches excludes all of them together. We'll find such a bound in two ways.

## First derivation: four sites at a time

**Lecturer:** Call each elementary square of four sites a plaquette. The periodic lattice has $N$ of them, one per site. A site belongs to four plaquettes, a first-neighbour pair to two, and a second-neighbour pair, being a diagonal, to one. Give each plaquette the matching share: $\mu/4$ per adatom, $w_1/2$ per occupied edge, $w_2$ per occupied diagonal. Then $\Omega$ is the sum of the plaquette energies.

| Adatoms in the plaquette | Plaquette energy |
|---|---|
| 0 | $0$ |
| 1 | $-\mu/4$ |
| 2, on an edge | $w_1/2-\mu/2$ |
| 2, on a diagonal | $w_2-\mu/2$ |
| 3 | $w_1+w_2-3\mu/4$ |
| 4 | $2w_1+2w_2-\mu$ |

**Student:** I object. The plaquettes overlap, so you can't minimise each one separately.

**Lecturer:** For a lower bound I can. No plaquette lies below the smallest entry of the table, so $\Omega/N$ doesn't either. The overlap matters for the next question: can all plaquettes reach that entry together?

- One adatom in every plaquette: (2×2) does it.
- A diagonal pair in every plaquette: c(2×2) does it.
- An edge pair in every plaquette: (2×1) does it.
- Three adatoms in every plaquette: (2×2) with filled and empty sites exchanged does it.
- Zero or four: the empty and the full layer do it.

Every entry is realised, so the smallest entry is the ground-state energy per site.

**Student:** When is each one the smallest?

**Lecturer:** Define $m=\min(w_1/2,\,w_2)$ and $s=w_1+w_2$. Without the $\mu$ terms, the lowest energies for 0 to 4 adatoms are $0,\,0,\,m,\,s,\,2s$. Their successive increments are $0,\;m,\;s-m,\;s$. Since $w_1\ge2m$ and $w_2\ge m$, we have $s\ge3m$, so the increments increase. Adding an adatom to every plaquette pays when $\mu/4$ exceeds the increment. Hence:

| Range of $\mu$ | Ground-state coverage |
|---|---|
| $\mu<0$ | 0 |
| $0<\mu<4m$ | 1/4 |
| $4m<\mu<4(s-m)$ | 1/2 |
| $4(s-m)<\mu<4s$ | 3/4 |
| $\mu>4s$ | 1 |

**Student:** You've fixed $\mu$. My question was about fixed half coverage.

**Lecturer:** Choose any $\mu$ in the third range. All half-covered arrangements share the term $-\mu/2$ per site, so the one with the lowest $\Omega$ also has the lowest interaction energy. The winner is c(2×2) for $w_2<w_1/2$ and (2×1) for $w_2>w_1/2$. At equality the two tie.

**Student:** Could edge pairs be arranged in some way other than straight rows?

**Lecturer:** Suppose a plaquette has its upper edge filled and its lower edge empty. The plaquette to its right inherits one filled upper site and one empty lower site. Its second adatom must complete an edge, so it sits in the upper row. The filled row thus continues, next to an empty row, and the row beyond the empty one must be filled. The result is (2×1), with rows along $x$ or, by the same argument, along $y$.

**Student:** Put in some numbers.

**Lecturer:** Assume $w_1=$ 120 meV and $w_2=$ 25 meV for the model adlayer. Then $w_1/2$ is 60.0 meV and c(2×2) wins at half coverage, by 35.0 meV per site. The transitions lie at $\mu=0$, 100 meV, 480 meV and 580 meV. If the assumed $w_2$ is instead 80 meV, (2×1) wins by 20.0 meV per site.

## The quarter-covered state slides

**Student:** So at quarter coverage the ground state is (2×2), finished.

**Lecturer:** The bound asks for one adatom in every plaquette. Start from (2×2) and move all adatoms of one occupied row by one site along $x$. The rows above and below are empty, so each plaquette touching this row still contains one adatom. The energy is unchanged, and each occupied row can be moved independently.

**Student:** Maybe there are stranger arrangements too.

**Lecturer:** There are none beyond sliding rows or sliding columns. Let $A(x,y)=n(x,y)+n(x+1,y)$. One adatom per plaquette means $A(x,y)+A(x,y+1)=1$, so $A$ alternates between 0 and 1 as $y$ increases at fixed $x$. There are two cases.

1. *The alternation has the same phase for all $x$.* Then every second row has $A=0$ throughout and is empty. Each remaining row has $A=1$ throughout, so filled and empty sites alternate in it, with two possible positions. These are the sliding rows.
2. *The phase differs between some $x$ and $x+1$.* Then $A(x,y)+A(x+1,y)=1$ for every $y$, that is
$$n(x,y)+2n(x+1,y)+n(x+2,y)=1 .$$
The middle occupation must vanish for every $y$, so column $x+1$ is empty. One adatom per plaquette then forces alternate filling of column $x+2$ and, in turn, an empty column $x+3$, and so on. These are the sliding columns.

Rows give $2\cdot2^{L/2}$ arrangements and columns give as many. The four translates of (2×2) appear in both lists, so the total is

$$g=4\cdot2^{L/2}-4 .$$

**Student:** I'd like to see that count without your case distinction.

**Lecturer:** Take $L=4$, $w_1=4w_2$ and $\mu=2w_2$, and sum Boltzmann factors over all $2^{16}$ arrangements. In the low-temperature limit the sum, divided by the ground-state factor, counts the ground states. It gives 12, as the formula does. With $\mu=6w_2$ the same sum gives 2 ground states, the two translates of c(2×2). With $w_1=w_2$ and $\mu=3w_2$ it gives 4, two translates each of horizontal and vertical (2×1).

**Student:** Exponentially many ground states. Then there is entropy left per site at zero temperature.

**Lecturer:** The exponent grows as $L/2$ and the number of sites as $L^2$. So $\ln g/L^2$ tends to zero: the degeneracy is large, but its entropy per site vanishes for a large lattice.

**Student:** What removes it?

**Lecturer:** Add an energy $w_3$ for each pair at distance $2a$, and compare the slid states with one another. Each adatom has one such pair per adatom along its own row, whatever the sliding. It has another towards the next occupied row if the two rows are in register. If a fraction $f$ of neighbouring occupied rows is in register, the added energy per site is

$$\frac{w_3}{4}(1+f).$$

For $w_3<0$ the choice is $f=1$, which is (2×2). For $w_3>0$ it is $f=0$: successive occupied rows are displaced by one site, which is the c(4×2) pattern up to a quarter turn. With an assumed $w_3=$ 4 meV, c(4×2) lies 1.00 meV per site below (2×2).

## Second derivation: the structure in Fourier space

**Student:** All of that hangs on plaquettes. Convince me without them.

**Lecturer:** Expand the occupation in plane waves, with $\mathbf q=(q_x,q_y)$ in units of $1/a$:

$$n_{\mathbf q}=\frac1N\sum_{\mathbf r}n(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}.$$

Then $n_{\mathbf 0}=\rho$. Because $n^2=n$, Parseval's theorem gives $\sum_{\mathbf q}|n_{\mathbf q}|^2=\rho$. The grand energy per site becomes

$$\omega=\sum_{\mathbf q}\varphi(\mathbf q)|n_{\mathbf q}|^2-\mu\rho,\qquad \varphi(\mathbf q)=w_1(\cos q_x+\cos q_y)+2w_2\cos q_x\cos q_y .$$

We need three values:

$$\varphi(0,0)=2w_1+2w_2,\qquad \varphi(\pi,0)=\varphi(0,\pi)=-2w_2,\qquad \varphi(\pi,\pi)=-2w_1+2w_2 .$$

**Student:** First show me that the grand energies come out again.

**Lecturer:** Read off the weights $|n_{\mathbf q}|^2$.

- c(2×2) is $\tfrac12[1+(-1)^{x+y}]$, with weight 1/4 at $(0,0)$ and at $(\pi,\pi)$. The interaction energy is $\tfrac14(2w_1+2w_2-2w_1+2w_2)=w_2$.
- (2×1) is $\tfrac12[1+(-1)^y]$, with weight 1/4 at $(0,0)$ and at $(0,\pi)$. The interaction energy is $\tfrac14(2w_1+2w_2-2w_2)=w_1/2$.
- (2×2) is the product $\tfrac14[1+(-1)^x][1+(-1)^y]$, with weight 1/16 at each of the four points. The four values of $\varphi$ add up to zero.

Subtracting $\mu\rho$ gives the three grand energies.

**Student:** And the competitors at half coverage?

**Lecturer:** At $\rho=1/2$ the point $\mathbf q=\mathbf 0$ has weight 1/4, and all other points together have weight $\rho-\rho^2=1/4$. The best an arrangement can do is to put this second quarter where $\varphi$ is lowest:

$$\omega+\frac{\mu}{2}\;\ge\;\frac{w_1+w_2}{2}+\frac{\varphi_{\min}}{4}.$$

Now $\varphi$ is linear in $\cos q_x$ at fixed $\cos q_y$, and the other way round. Its minimum over the square $-1\le\cos q_x,\cos q_y\le1$ is therefore reached at a corner, and the corners are the points listed above. So $\varphi_{\min}$ is the smaller of $-2w_1+2w_2$ and $-2w_2$. The first is smaller when $w_2<w_1/2$, and the bound becomes $w_2$, which c(2×2) reaches. The second is smaller when $w_2>w_1/2$, and the bound becomes $w_1/2$, which (2×1) reaches.

**Student:** In the second case there are two minima, $(\pi,0)$ and $(0,\pi)$. Why not mix them?

**Lecturer:** A mixture reads $n=\tfrac12+\alpha(-1)^x+\beta(-1)^y$. Occupations of 0 and 1 require both $\alpha+\beta$ and $\alpha-\beta$ to be $\pm\tfrac12$. Then $\alpha$ or $\beta$ vanishes, and the mixture is a plain (2×1).

**Student:** Does the sliding show up here as well?

**Lecturer:** At quarter coverage the interaction energy can't be negative, since both couplings are repulsive, and (2×2) has zero. Write a slid state as

$$n(x,y)=\tfrac12\,[1+\sigma_y(-1)^x]\quad(y\text{ even}),\qquad n(x,y)=0\quad(y\text{ odd}),$$

with $\sigma_y=\pm1$ giving the position of row $y$. The part without $\sigma$ has weight 1/16 at $(0,0)$ and at $(0,\pi)$ and contributes $w_1/8$. The part with $\sigma$ has total weight 1/8, spread along the line $(\pi,q)$. As it vanishes on odd rows, its weights at $q$ and $q+\pi$ are equal, and

$$\varphi(\pi,q)+\varphi(\pi,q+\pi)=-2w_1 .$$

The average of $\varphi$ over this weight is $-w_1$ for any choice of the $\sigma_y$, so the contribution is $-w_1/8$. The sum is zero for every slid state.

**Student:** And $w_3$ spoils the cancellation?

**Lecturer:** It adds $w_3(\cos2q_x+\cos2q_y)$ to $\varphi$. This term has the same value at $q$ and $q+\pi$, so its dependence on $q$ survives. Let $c$ be the average of $\sigma_y\sigma_{y+2}$ over occupied rows. The added energy is

$$\frac{w_3}{4}+\frac{w_3}{8}(1+c)=\frac{w_3}{8}(3+c).$$

With $c=2f-1$ this is $w_3(1+f)/4$, the result of the real-space count.

## What each route assumes

**Student:** So the two routes are interchangeable?

**Lecturer:** They share the model: a periodic square lattice, single occupancy, zero temperature, and pair energies $w_1,w_2>0$ that don't depend on position or coverage. Beyond that they use different facts.

The **plaquette route** assumes that every interaction fits inside a square of four sites. It uses $n=0$ or $1$ on each site separately. In return it yields the ranges of $\mu$ and the full list of quarter-covered ground states.

The **Fourier route** assumes pair energies that depend on the separation alone, and needs no plaquette. Its bound uses the occupation numbers through $\rho$ and the sum rule $\sum_{\mathbf q}|n_{\mathbf q}|^2=\rho$. It settles half coverage, and it shows that the slid states are degenerate without listing all ground states.

**Student:** Is the sum rule really weaker than the site-by-site condition?

**Lecturer:** Test it at $w_1=2w_2$ and $\rho=3/8$. There $\varphi(0,0)=6w_2$ and $\varphi_{\min}=-2w_2$, so the Fourier bound on the interaction energy per site is

$$6w_2\rho^2-2w_2\rho(1-\rho)=\tfrac38w_2 .$$

For the plaquette bound take $\mu=4w_2$, where the smallest table entry is $-w_2$. The interaction energy per site is then at least $-w_2+4w_2\rho=\tfrac12w_2$, which is higher. This is why I took the ranges of $\mu$ from the plaquettes.

**Student:** Then I accept c(2×2) for $w_2<w_1/2$ and (2×1) for $w_2>w_1/2$ at half coverage, and a quarter-covered state whose rows slide freely until $w_3$ sets their register.